Friedel oscillations, field gradients and the wipe-out number in dilute alloys

An impurity in a metal is screened by conduction electrons whose density oscillates with distance. The oscillation produces an electric field gradient at the host nuclei, the gradient shifts their resonance lines through the quadrupole interaction, and nuclei shifted too far drop out of the signal. This page derives each link, from the phase shifts of the impurity to the number of nuclei that one impurity removes.

1. Premises and conventions

Units are SI, e > 0 is the elementary charge and mₑ is the electron mass. The symbol δn denotes the change in the number density of electrons, so the change in their charge density is −e δn.

(P1) The conduction electrons are independent and at zero temperature. They fill free-electron states of energy E = ½ħ²k²/mₑ up to the Fermi wave number k_F, with both spin directions. Their mean density is n₀ = k_F³/(3π²).

(P2) The impurity sits at the origin. It acts on the electrons through a spherical, spin-independent potential that vanishes beyond a radius r₀ and has no level at zero energy. A finite number of phase shifts η_l(k) are kept. Further scattering of the electrons by the density oscillation itself is left out.

(P3) The impurity has an excess ionic charge Ze, which the electrons screen completely. With phase shifts counted continuously from zero at vanishing potential, the Friedel sum rule then requires

Z = (2/π) Σ_l (2l+1) η_l(k_F).   (1)

(P4) The nuclei sit on an undistorted face-centred cubic lattice with volume Ω per site, and the impurity replaces one host atom.

The field gradient at a nucleus is the traceless part of the tensor of second derivatives of the electrostatic potential V. A traceless symmetric tensor with cubic symmetry is zero, so by (P4) the pure host has no gradient. For a gradient with axial symmetry about an axis z we write the principal component as

V_zz = e q/(4πε₀).   (2)

The quantity q has the dimension of an inverse volume. Three further premises, (P5) to (P7), are stated where they are first needed.

2. The displaced electron density

Outside r₀ the scattering state that develops from a plane wave of unit amplitude is

ψ = Σ_l (2l+1) i^l exp(iη_l) F_l(kr) P_l(cos γ),

F_l = j_l cos η_l − y_l sin η_l.

Here γ is the angle between the wave vector and the position, P_l is a Legendre polynomial, and j_l and y_l are spherical Bessel functions with y₀(x) = −(cos x)/x. At large distance F_l tends to sin(kr − lπ/2 + η_l)/(kr), which fixes the sign convention for η_l.

The average of P_l P_l′ over directions is 1/(2l+1) for l = l′ and zero otherwise. The average of |ψ|² over the directions of the wave vector is therefore Σ_l (2l+1) F_l². Without the impurity the same sum holds with j_l in place of F_l.

By (P1) there are k² dk/π² states per unit volume in a shell of thickness dk, spin included. One impurity in an infinite metal leaves k_F unchanged, so

δn(r) = (1/π²) Σ_l (2l+1) ∫ k² (F_l² − j_l²) dk,

with the integral running from 0 to k_F. Bound states, if there are any, add a density that decays exponentially and contributes nothing to the expansion in powers of 1/r made below.

Introduce the spherical Hankel function h_l = j_l + i y_l and the combination

f_l(k) = 1 − exp(2iη_l) = −2i sin η_l exp(iη_l).

Squaring F_l gives

F_l² − j_l² = −(j_l² − y_l²) sin²η_l − j_l y_l sin 2η_l = −½ Re(f_l h_l²),

where the last step uses h_l² = j_l² − y_l² + 2i j_l y_l. Hence

δn(r) = −(1/(2π²)) Σ_l (2l+1) Re ∫ k² f_l(k) h_l(kr)² dk.   (3)

3. The oscillation at large distance

The Hankel function is an outgoing wave multiplied by a polynomial in 1/x:

h_l(x) = (−i)^(l+1) (exp(ix)/x) [1 + i l(l+1)/(2x) + …].

Its square carries the factor (−i)^(2l+2) = −(−1)^l, and (3) becomes

δn(r) = (1/(2π²r²)) Σ_l (2l+1)(−1)^l Re ∫ f_l exp(2ikr) [1 + i l(l+1)/(kr) + …] dk.   (4)

At large r an integral of a smooth function times exp(2ikr) is governed by its end points, as repeated integration by parts shows. The point k = 0 contributes nothing, for the following reason. For a potential of the kind in (P2), the threshold law makes f_l vanish at least as fast as k^(2l+1), and f_l(−k) is the complex conjugate of f_l(k). The integrand of (4) is then smooth at k = 0 and turns into its complex conjugate under k → −k. Its real part integrated from 0 to k_F is half the integral from −k_F to k_F, in which k = 0 is an interior point.

At the Fermi surface, two integrations by parts give the end-point terms

∫ f_l exp(2ikr) dk → exp(2ik_F r) [f_l/(2ir) − f_l′/(2ir)² + …],

where a prime means d/dk and all functions are now taken at k_F. From the definition of f_l,

f_l/(2ir) = −sin η_l exp(iη_l)/r,

f_l′/f_l = η_l′ (cot η_l + i).

The second term in the bracket of (4) needs one integration by parts to reach the same order. Collecting the terms, for channels with sin η_l ≠ 0,

δn(r) = −(1/(2π²r³)) Σ_l (2l+1)(−1)^l sin η_l Re[exp(i(2k_F r + η_l)) (1 + b_l/r + …)],   (5)

b_l = −η_l′/2 + i [l(l+1)/k_F + (η_l′/2) cot η_l].   (6)

To first order in 1/r, the real part of the length b_l changes the amplitude of the wave and the imaginary part changes its phase. For r > r₀, k_F r ≫ 1 and r ≫ |b_l| we keep the leading term, which is the Friedel oscillation:

δn(r) = −(1/(2π²r³)) Σ_l (2l+1)(−1)^l sin η_l cos(2k_F r + η_l).   (7)

All channels oscillate with the same wave number 2k_F, so they combine into one wave. Define an amplitude A ≥ 0 and a phase φ by

A exp(iφ) = (1/(2π²)) Σ_l (2l+1)(−1)^l sin η_l exp(iη_l).

Then

δn(r) = −A cos(2k_F r + φ)/r³.   (8)

4. The gradient for free electrons

The impurity and its cloud form a spherical charge distribution. At a point at distance R from the impurity, the gradient is therefore axial, with z along the radius. In this section a prime on V means d/dr.

The second derivative of V along the radius is V″, and the Laplacian is ∇²V = V″ + (2/R) V′. Removing one third of the trace gives

V_zz = V″ − ∇²V/3 = (2/3) ∇²V − (2/R) V′.

Poisson's equation gives ∇²V = e δn/ε₀. Gauss's law gives −V′ = eN(R)/(4πε₀R²), where eN(R) is the net excess charge inside the sphere of radius R. With the convention (2),

q = (8π/3) δn(R) + (2/R³) N(R).   (9)

By (P3) the total excess charge is zero, so the net charge inside the sphere is minus the electronic charge outside it. Thus N(R) is the integral of 4πr² δn(r) from R to infinity. Inserting (8) and integrating by parts gives, to leading order,

N(R) = 2πA sin(2k_F R + φ)/(k_F R).

The second term of (9) has amplitude 4πA/(k_F R⁴), and the first has amplitude 8πA/(3R³). Their ratio is 3/(2k_F R), of the same order in 1/R as the terms dropped from (5). To leading order the gradient is therefore set by the local density:

q = (8π/3) δn(R).   (10)

5. The Bloch enhancement

To include the form of the electron waves near a host nucleus, we rewrite the gradient as a Coulomb integral. Let x be the position measured from the nucleus, ρ its length and ϑ its angle to the direction away from the impurity. Differentiating the Coulomb potential of the excess ionic charge Ze and of the charge density −e δn twice gives

q = 2Z/R³ − ∫ δn (3cos²ϑ − 1)/ρ³ d³x.   (11)

The angular integral is done first, so that the spherical part of the density drops out, as it must from a traceless tensor.

The ion and the displaced electrons within R/2 of it form a spherical distribution, so together they contribute 2N(R/2)/R³ to (11). By (P3) and Section 4 this is of order 1/R⁴: the screening cloud cancels the term 2Z/R³ to leading order. What remains is the integral over the oscillating density farther from the impurity. Its leading term, of order 1/R³, comes from the neighbourhood of the nucleus, where the weight is singular.

For ρ ≪ R the distance from the impurity is R + ρ cos ϑ to first order. Let k now be the vector of length k_F pointing away from the impurity. The density (8) near the nucleus takes the form

δn = −(A/R³) Re[exp(i(2k_F R + φ)) exp(2ik·x)].

The last factor is the outgoing wave exp(ik·x) multiplied by the complex conjugate of the incoming wave exp(−ik·x).

(P5) In the crystal these two plane waves are replaced by Bloch waves ψ_k and ψ_−k = ψ_k*, normalised to unit mean density, while A and φ keep their values. In the integral (11) the Bloch wave is taken to be axially symmetric about k:

ψ_k(x) = Σ_l (2l+1) i^l u_l(ρ) P_l(cos ϑ).

The radial functions u_l are real and the same for every direction of k. A plane wave is the case u_l = j_l(k_F ρ).

Under (P5) the factor exp(2ik·x) becomes ψ_k². This pattern is symmetric about the line joining the nucleus to the impurity, so the gradient remains axial. Define the Bloch enhancement factor

α = −(3/(8π)) ∫ ψ_k² (3cos²ϑ − 1)/ρ³ d³x.   (12)

The expansion in (P5) shows that ψ_k(−x) = ψ_k(x)*. The imaginary part of ψ_k² is thus odd under x → −x, while the weight in (12) is even, so α is real. It can be taken outside the real part when the density near the nucleus is inserted in the remaining integral of (11), which gives, to leading order,

q(R) = (8π/3) α δn(R) = −(8π/3) αA cos(2k_F R + φ)/R³.   (13)

Here δn(R) is the free-electron density (8). The magnitude of the gradient is (8π/3)|α||δn|, and its sign alternates with distance.

For plane waves, (12) must reproduce (10). The angular integral is

∫ exp(2ik·x) (3cos²ϑ − 1) sin ϑ dϑ dϕ = −8π j₂(2k_F ρ),

with ϕ the azimuth. The remaining radial integral is that of j₂(t)/t over t from 0 to infinity. Since j₂(t)/t is minus the derivative of j₁(t)/t, and j₁(t)/t falls from 1/3 to 0, the integral equals 1/3. Therefore α = (3/(8π)) × 8π × (1/3) = 1, in agreement with Section 4.

The p wave shows how α can grow. It contributes −9u₁² cos²ϑ to ψ_k², and the integral of cos²ϑ (3cos²ϑ − 1) over all directions is 16π/15. Its part of α is (18/5) ∫ u₁² dρ/ρ. Because of the weight 1/ρ, a p wave with large amplitude close to the nucleus gives a large positive contribution.

6. Line shifts and the threshold

Take a host nucleus with half-integer spin I ≥ 3/2 and quadrupole moment Q, in a magnetic field that gives it the Larmor frequency ν_L. With h Planck's constant, the Hamiltonian for an axial gradient is

H = −hν_L I_∥ + (hν_Q/6) [3I_z² − I(I+1)],

ν_Q = 3eQV_zz/(2I(2I−1)h).   (14)

I_∥ is the spin component along the magnetic field. If the gradient axis makes an angle θ with the field, then I_z = I_∥ cos θ + I_⊥ sin θ, where I_⊥ is a component perpendicular to the field.

For |ν_Q| ≪ ν_L we use first-order perturbation theory in the eigenstates of I_∥, labelled by m. The cross terms have no diagonal elements, and the mean of I_⊥² is [I(I+1) − m²]/2. The levels are then

E_m = −hν_L m + (hν_Q/2) P₂(cos θ) [m² − I(I+1)/3].

The transition between m and m − 1 has the frequency

(E_(m−1) − E_m)/h = ν_L − ν_Q (m − ½) P₂(cos θ).   (15)

The central transition, m = ½, has no first-order shift. The two inner satellites, m = 3/2 and m = −½, move by ∓ν_Q P₂(cos θ). Since |P₂| ≤ 1, their largest shift over all orientations is |ν_Q|.

(P6) The signal considered is that of the inner satellites, and the loss of signal is a sharp cut. A nucleus contributes fully if |ν_Q| ≤ ν_c and not at all if |ν_Q| > ν_c, whatever the angle θ. The cut-off frequency ν_c is a parameter of the model.

By (2) and (14), a nucleus is lost when |q| exceeds the threshold

q_c = (4πε₀/e²) × 2I(2I−1)hν_c/(3|Q|).   (16)

7. The intensity law

(P7) Each lattice site holds an impurity with probability c, independently of all other sites. Each impurity is tested against the threshold separately, with its gradient given by (13) at every lattice distance.

Define the wipe-out number n_w as the number of nonzero lattice vectors R for which |q(R)| > q_c. It counts the host nuclei that one isolated impurity removes from the signal.

Now take the point of view of a host nucleus. The gradient (13) depends on the distance between nucleus and impurity, and all lattice sites are equivalent. There are therefore n_w sites around the nucleus at which an impurity would remove it. The nucleus survives if all of them hold host atoms. Each does so with probability 1 − c, and by independence the probabilities multiply. The signal per host nucleus, relative to that of the pure metal, is

S(c) = (1 − c)^n_w.   (17)

A plot of ln S against ln(1 − c) is thus a straight line of slope n_w, and the initial slope of S against c is −n_w. The initial slope stays the same if the gradients of different impurities are added before the threshold is applied. In a finite crystal, arrangements with two or more impurities have probability of order c², so the term linear in c is fixed by arrangements with a single impurity.

8. The wipe-out number in closed form

Let R_c be the distance at which the envelope of (13) equals the threshold:

R_c³ = 8π|α|A/(3q_c).   (18)

The condition for a nucleus to be lost becomes

|cos(2k_F R + φ)| > (R/R_c)³.   (19)

No nucleus beyond R_c is lost, and nuclei inside R_c survive if they lie close enough to a node of the oscillation. Counting the lattice sites that satisfy (19) gives n_w.

For R_c much larger than both the lattice spacing and 1/k_F, a continuum estimate follows from two replacements. The sites are spread with uniform density 1/Ω, and the phase 2k_F R + φ is treated as uniformly distributed at each distance.

Put t = (R/R_c)³. The fraction of phases with |cos| > t is (2/π) arccos t, and the number of sites in an interval dt is (4π/3)(R_c³/Ω) dt. The integral of arccos t from 0 to 1 equals 1, so

n_w ≈ (2/π)(4π/3) R_c³/Ω = (8/3) R_c³/Ω = (64π/9) |α|A/(Ωq_c).   (20)

In this estimate a fraction 2/π of the sites inside R_c is lost. The wipe-out number is proportional to the Friedel amplitude and to the Bloch enhancement, and inversely proportional to the threshold.

9. Illustration: a model of ²⁷Al in Al–Mn

All material parameters below are assumed, so the results belong to the model.

Host: an assumed cubic lattice constant a = 4.0 Å with an assumed 3 conduction electrons per atom, and an assumed enhancement α = 10.

Nucleus: an assumed spin I = 2.5, an assumed quadrupole moment Q = 1.5 × 10⁻²⁹ m², and an assumed cut-off ν_c = 2 kHz.

Impurity: an assumed excess charge Z = 4, screened entirely in the d channel, with r₀ below the nearest-neighbour distance. Near the Fermi energy E_F the phase shift has the resonant form cot η₂ = (E_d − E)/Γ, with an assumed half-width Γ = 2 eV.

The volume per site is Ω = a³/4 = 16 Å³. From (P1), k_F = 1.77 Å⁻¹ and E_F = 11.9 eV. The sum rule (1) fixes η₂ = πZ/10 = 1.26 rad, which places the resonance at E_d − E_F = Γ cot η₂ = 0.650 eV.

With a single channel, φ = η₂ and A = 5 sin η₂/(2π²) = 0.241. Equation (16) gives q_c = 0.00255 Å⁻³, and (18) gives R_c = 19.9 Å. Because α and Q are positive, (13) and (14) combine into

ν_Q(R) = −ν_c (R_c/R)³ cos(2k_F R + η₂).

The lattice sites are (a/2)(p₁, p₂, p₃), with integers whose sum is even. Shell s consists of the sites with (p₁² + p₂² + p₃²)/2 = s and has radius a√(s/2). The radius R_c lies between shells 49 and 50 and encloses 2092 host sites. Four consecutive shells show how lost and surviving nuclei alternate:

s = 36: R = 17.0 Å, 36 sites, ν_Q = -0.31 kHz, kept
s = 37: R = 17.2 Å, 120 sites, ν_Q = -2.48 kHz, lost
s = 38: R = 17.4 Å, 24 sites, ν_Q = -2.94 kHz, lost
s = 39: R = 17.7 Å, 48 sites, ν_Q = -1.60 kHz, kept

Applying (19) to all shells gives n_w = 1390. The continuum estimate (20) gives 1318, within a tenth of the lattice count.

The width of the resonance enters through the length b₂. Differentiating the resonant form gives η₂′ = ħ²k_F sin²η₂/(mₑΓ) = 6.10 Å. By (6), b₂ = (−3.05 + 4.38 i) Å, so that |b₂|/R_c = 0.27. Keeping the term b₂/R of (5) in the density, with q = (8π/3)α δn as before, changes the count to 1162.

With the leading-order count n_w = 1390 of premise (P7), the intensity law (17) gives S = 0.870 at an impurity concentration of 0.01 atomic percent and S = 0.249 at 0.1 atomic percent. The inner-satellite signal per host nucleus falls to one half at c = 1 − 2^(−1/n_w), which is 0.0499 atomic percent.